# Standing-Wave Gain Enhancement of a Thin Active Layer

## Problem

In a vertical-cavity laser the light runs perpendicular to the layers and forms a standing wave. An active layer of thickness $d=20$ nm and refractive index $n=3.5$ lies in this wave. The vacuum wavelength is $\lambda=980$ nm.

The standing-wave enhancement $\Gamma$ is the mean of $|E|^2$ over the active layer, divided by its mean over a whole number of half-waves.

(a) Find $\Gamma$ for a layer whose centre lies a distance $s$ from an antinode.

(b) Evaluate it for a layer centred on an antinode and for one centred on a node.

(c) Each of the two mirrors reflects a fraction $R=0.995$ of the intensity, and there is no other loss. What gain must the layer material supply at threshold in each position?

Assume that the two running waves have equal amplitude, that the surroundings have the same index as the layer, and that the field is parallel to the layer. The gain is local, uniform within the layer, and weak enough to leave the shape of the wave unchanged.

## Hints

1. Add two equal waves running in opposite directions, and write the squared cosine as a constant plus a cosine of twice the angle. What is the spatial period of the intensity?
2. Integrate over the layer, from $s-d/2$ to $s+d/2$. The difference of two sines can be turned into a product.
3. How far is a node from the nearest antinode? Put that distance into your result for (a).
4. For (c), equate the power generated in the layer to the power lost at the mirrors. A local gain generates power in proportion to $|E|^2$ at each point.

## Full solution

### (a) The average over the layer

Let $z$ be measured from an antinode, and let $\beta=2\pi n/\lambda$ be the wave number in the material. Two waves of equal real amplitude $A$ add to

$$E(z)=A e^{i\beta z}+A e^{-i\beta z}=2A\cos\beta z .$$

With $\cos^2 x=\tfrac12(1+\cos 2x)$, the intensity pattern is

$$|E|^2=4A^2\cos^2\beta z=2A^2\,[1+\cos 2\beta z].$$

It repeats when $2\beta z$ grows by $2\pi$, that is, after $\pi/\beta=\lambda/(2n)$. Over a whole number of such periods the cosine averages to zero, so the reference mean is $2A^2$. This is also the sum of the two separate intensities $A^2+A^2$. Thus $\Gamma=1$ means that interference has no net effect on the layer.

The mean over the layer, divided by $2A^2$, is

$$\Gamma(s)=\frac1d\int_{s-d/2}^{s+d/2}[1+\cos 2\beta z]\,dz
=1+\frac{\sin(2\beta s+\beta d)-\sin(2\beta s-\beta d)}{2\beta d}.$$

The identity $\sin(a+b)-\sin(a-b)=2\cos a\,\sin b$, with $a=2\beta s$ and $b=\beta d$, gives

$$\boxed{\;\Gamma(s)=1+\frac{\sin\beta d}{\beta d}\,\cos 2\beta s\;}$$

The cosine describes where the layer is. The factor $\sin(\beta d)/(\beta d)$ describes how much of the pattern survives averaging over the thickness.

Three limits show how this works.

- For $d\to0$ the factor tends to 1, and $\Gamma$ is 2 at an antinode and 0 at a node.
- For $d=\lambda/(2n)$ we have $\beta d=\pi$, the sine vanishes, and $\Gamma=1$ wherever the layer lies. It then covers one full period of the pattern.
- For $d$ much larger than a half-wave the factor tends to zero and $\Gamma\to1$. This applies to a laser whose light runs along an active layer many half-waves long.

### (b) The two positions

The wave number is

$$\beta=\frac{2\pi\times3.5}{980\ \text{nm}}=0.02244\ \text{nm}^{-1},$$

so that

$$\beta d=0.4488,\qquad \sin\beta d=0.4339,\qquad \frac{\sin\beta d}{\beta d}=0.9668 .$$

The angle is in radians. The intensity period is $980/(2\times3.5)=140$ nm, and a node lies half a period, 70 nm, from an antinode.

At the antinode $s=0$ and $\cos2\beta s=1$:

$$\Gamma_{\text{antinode}}=1+0.9668\approx1.97 .$$

At the node $s=\lambda/(4n)$, so $2\beta s=\pi$ and the cosine is $-1$:

$$\Gamma_{\text{node}}=1-0.9668\approx0.033 .$$

The ratio of the two is about 59.

The node value differs from zero because the layer has width: the field vanishes at its central plane but not at its faces. The series $\sin x/x=1-x^2/6+\dots$ shows the size of the effect. To leading order in $\beta d$,

$$\Gamma_{\text{antinode}}\approx2-\frac{(\beta d)^2}{6},\qquad
\Gamma_{\text{node}}\approx\frac{(\beta d)^2}{6}.$$

These give 1.966 and 0.0336. The estimate at the node is about 1% above the full formula. The same small quantity is subtracted from 2 in one case and stands alone in the other. A small absolute correction therefore matters little at an antinode and a great deal at a node.

### (c) Threshold gain

Let $g$ be the gain of the layer material, defined by $dI/dz=gI$ for a single running wave of intensity $I=\tfrac12\varepsilon_0 c\,n A^2$. The power generated per volume is then $g\cdot\tfrac12\varepsilon_0 c\,n|E|^2$. Because the gain is local, the same expression holds at each point of a standing wave. The mean of $|E|^2$ over the layer is $2A^2\Gamma$, so the power generated per unit area is

$$P_{\text{gen}}=\tfrac12\varepsilon_0 c\,n\,g\,(2A^2\Gamma)\,d=2I\,g\,d\,\Gamma .$$

Each mirror receives the intensity $I$ and returns $RI$. The two together lose $2I(1-R)$. For $R$ close to 1 we may write $1-R\approx\ln(1/R)$, which is the form that belongs to exponential growth over a round trip. Equating gain and loss gives

$$g_{\text{th}}=\frac{\ln(1/R)}{\Gamma d}.$$

The cavity length $L$ has dropped out. If the gain is instead quoted per length of cavity, it is $\Gamma\,(d/L)\,g$, so the enhancement multiplies the fill factor $d/L$ and does not replace it.

Here $\ln(1/R)=0.005013$ and $d=20\times10^{-7}$ cm. At the antinode

$$g_{\text{th}}=\frac{0.005013}{1.967\times20\times10^{-7}\ \text{cm}}\approx1270\ \text{cm}^{-1}.$$

If interference were ignored ($\Gamma=1$), the same mirrors would seem to require about $2510\ \text{cm}^{-1}$. At the node the formula gives about $7.5\times10^{4}\ \text{cm}^{-1}$.

The last figure is only an indication, because the small enhancement at a node is very sensitive to the position of the layer, as shown below. It is far above the gain of semiconductor laser materials, which is typically up to a few thousand $\text{cm}^{-1}$. With these mirrors, a mode that has its node at the centre of the layer would not lase. In a cavity many half-waves long with the layer near its middle, a neighbouring mode of slightly different wavelength has an antinode there and may lase instead. For a layer close to a mirror the pattern hardly shifts from one mode to the next, and the neighbouring modes also have nearly a node at the layer.

The threshold formula was tested against a solution of the full wave equation, in which the layer has a complex wave number and the threshold gain and the wavelength are found together. The test cavity was 280 nm long, with ideal mirrors of $R=0.9999$ to keep the gain weak. The enhancements deduced from its thresholds were 1.9668 and 0.0332, in agreement with part (b). For $R=0.995$ and the layer at the antinode, the full solution also gives about $1270\ \text{cm}^{-1}$.

### How firm are the two numbers?

**Placement.** If the layer is displaced by 10 nm, $\Gamma$ falls from 1.97 to 1.87 at the antinode and rises from 0.033 to 0.129 at the node. The absolute change is the same, because $\cos2\beta s$ differs only in sign between the two places. The relative change is 5% in the first case and almost a factor of four in the second.

**Unequal waves.** If the running waves have amplitudes $A$ and $B$, then $|E|^2=A^2+B^2+2AB\cos2\beta z$. Dividing by the mean $A^2+B^2$ shows that the oscillating term is multiplied by

$$C=\frac{2AB}{A^2+B^2}=\frac{2\sqrt\rho}{1+\rho},\qquad \rho=\frac{B^2}{A^2}.$$

Beside a mirror $\rho=R=0.995$, and $\Gamma$ changes by only $3\times10^{-6}$. Equal amplitudes are an excellent assumption here.

**Axial field.** A beam of finite width has a small field component along $z$. For polarization along $x$, the condition $\nabla\cdot\mathbf E=0$ gives it an amplitude $k_x/\beta$ times that of the main field, with its antinodes at the nodes of the main field. It therefore adds $2k_x^2/\beta^2$ to $\Gamma$ at a node. For a round mode the mean of $k_x^2$ is half of $k_\perp^2$, so the addition is $k_\perp^2/\beta^2$. Taking a mode 5 µm in diameter whose field vanishes at its edge, this is about 0.002, if the material amplifies all polarizations equally. That is some 5% of the node value.

**Quantum wells.** In a quantum well the gain is not local. An electron state with envelope $F_1(z)$ and a hole state with envelope $F_m(z)$ couple to the field through one overlap integral, which is squared afterwards. With the field $2A\cos\beta z$ and the reference $2A^2$, the strength of this transition at an antinode, measured against a perfect overlap of 1, is

$$\Gamma_m=2\left|\int F_1F_m\cos\beta z\,dz\right|^2,$$

with $z$ measured from the centre of the well. At a node the cosine is replaced by a sine. For the lowest electron and hole states $F_1F_1$ is even and the sine is odd, so the coupling vanishes.

Higher hole states do couple. If all of them contribute with equal weight, completeness of the set $F_m$ turns the sum into a local average weighted by the electron density, $2\int F_1^2\sin^2\beta z\,dz$. For a 20 nm well with infinitely high walls this is 0.013. It is smaller than 0.033 because the electron is concentrated near the centre, where the field is weakest. At the antinode both calculations give 1.99. For the lowest pair alone this figure depends on the reference. A single running wave couples through $|\int F_1F_1e^{i\beta z}dz|^2=0.993$, which by parity is the same integral as with the cosine. Measured against the running-wave gain, as $g$ is defined in (c), that transition is enhanced by exactly 2. The sum over all hole states has the running-wave value 1 and stays at 1.99.

For a rough hole mass of 0.4 electron masses, the two lowest hole levels are 7 meV apart. This is less than the thermal energy of 26 meV at 300 K, so more than one hole level is occupied. Both values, 0 and 0.013, also leave out the higher electron levels, whose density lies farther from the centre of the well and which, summed over the hole levels, couple more strongly at a node. Neither value therefore predicts the node value of a device.

### Comparison with real lasers

The wavelength, index and reflectance are round values in the regime of GaAs-based vertical-cavity lasers with InGaAs wells. A single 20 nm layer is thick for that material: the wells are roughly 5 to 10 nm wide, and a strained layer of 20 nm may relax by forming dislocations. Several thinner wells are the more practical choice, as in the first variation below. Real cavities also have absorption and scattering, which add to the mirror loss and raise the threshold gain without changing $\Gamma$. For the antinode, the effects sized here move $\Gamma$ by a few per cent. The node value of 0.033 belongs to the model of a local, uniform gain. In a quantum well it depends on which levels are occupied and on how far their envelopes reach into the barriers, and a placement error of 10 nm adds about 0.1.

## Variation 1: two wells in place of one layer

*Replace the layer by two 7 nm wells separated by a 6 nm barrier without gain. The total span is still 20 nm. Find $\Gamma$ when the pair is centred on an antinode and on a node.*

The well centres lie at $s\pm c$, with $c=(7+6)/2=6.5$ nm. Average the boxed result, with $d$ replaced by the well width $w=7$ nm, over the two positions. Since $\cos(a+b)+\cos(a-b)=2\cos a\cos b$,

$$\Gamma_{\text{pair}}(s)=1+\frac{\sin\beta w}{\beta w}\,\cos(2\beta c)\,\cos(2\beta s).$$

This gives 1.954 at the antinode and 0.046 at the node.

Although the span is unchanged, the pair does slightly worse at the antinode, because the barrier removes gain from the place where the field is strongest. To leading order the departure from 2 or from 0 is $2\beta^2\langle z^2\rangle$, where $\langle z^2\rangle$ is the mean squared distance of the gain material from the centre. For the single layer $\langle z^2\rangle=d^2/12=33\ \text{nm}^2$. For the pair it is $c^2+w^2/12=46\ \text{nm}^2$. The ratio 1.4 agrees with $0.046/0.033$.

The threshold is affected more by the loss of material. With the mirrors held fixed, $g_{\text{th}}$ varies as $1/(\Gamma d)$, where $d$ is now the total thickness with gain. The product $\Gamma d$ falls from $1.967\times20=39.3$ nm to $1.954\times14=27.4$ nm, so the wells need 1.4 times the material gain.

## Variation 2: a layer of higher index

*The layer now has index $n_a=3.6$, and its surroundings keep $n=3.5$. Find the factor $\Gamma$ that belongs in the threshold formula. Can it exceed 2?*

Let $q=n_a/n$, $\beta_a=q\beta$ and $\theta=\beta_a d/2$. Take the antinode at the layer centre, $z=0$. The field is $2B\cos\beta_a z$ inside and $2A\cos(\beta z+\varphi)$ to the right of the layer. Both $E$ and $dE/dz$ are continuous at $z=d/2$. With $\psi=\beta d/2+\varphi$,

$$A\cos\psi=B\cos\theta,\qquad A\sin\psi=qB\sin\theta .$$

Squaring and adding gives $A^2=B^2(\cos^2\theta+q^2\sin^2\theta)$.

The gain $g$ is defined for a running wave in the layer material, so the power generated per volume is $g\cdot\tfrac12\varepsilon_0c\,n_a|E|^2$. Its integral over the layer must equal $2Igd\,\Gamma$, where $I=\tfrac12\varepsilon_0c\,nA^2$ is the intensity outside. Hence

$$\Gamma_{\text{antinode}}=\frac{q\,[1+\sin(2\theta)/(2\theta)]}{\cos^2\theta+q^2\sin^2\theta}.$$

For a node at the centre, the inside field is a sine. Sine and cosine change places in the matching conditions, and the interference term changes sign:

$$\Gamma_{\text{node}}=\frac{q\,[1-\sin(2\theta)/(2\theta)]}{\sin^2\theta+q^2\cos^2\theta}.$$

The full wave solution for the 280 nm cavity with $R=0.9999$ gives 2.015 and 0.034. The two formulas, evaluated at the wavelength found in that solution, agree with it to within 0.2%.

The antinode value does exceed 2. As $\theta\to0$ it tends to $2q$, and the factor $q$ comes from the definition of $g$: at equal field strength, a running wave carries more power in the material of higher index. This $\Gamma$ is no longer a plain ratio of mean squared fields. That ratio stays at or below 2 here, because $q>1$ makes $A^2\ge B^2$: the field inside the layer is no stronger than the antinode field outside. Both values rise by about 3% or less, so neglecting the index step in the main problem was a modest error at either position.

The printed values behind this sheet are collected in the numerical output below.

## Calculated quantities

```
Vacuum wavelength: 980 nm; index: 3.5
Layer thickness: 20 nm
Wave number beta: 0.022440 rad/nm
Intensity period: 140.0 nm
Antinode to node distance: 70.0 nm
beta*d: 0.44880 rad
sin(beta*d): 0.43388
sin(beta*d)/(beta*d): 0.96677
Enhancement at antinode: 1.9668
Enhancement at node: 0.0332
Ratio antinode/node: 59.2
Thin-layer estimate: antinode 1.9664, node 0.0336
Full wave solution, R = 0.9999: antinode 1.9668, node 0.0332
Mirror reflectance: 0.995; ln(1/R): 0.005013
Threshold gain, antinode: 1274 cm^-1
Threshold gain, antinode, full wave solution: 1274 cm^-1
Threshold gain, enhancement set to 1: 2506 cm^-1
Threshold gain, node, first-order estimate: 7.54e+04 cm^-1
Neglected effects (enhancement at antinode, at node):
  10 nm placement error: 1.8710, 0.1290
  layer index 3.6: 2.0152, 0.0343
  quantum well, lowest electron and hole levels: 1.9869, 0.0000
  quantum well, lowest electron level, all hole levels: 1.9869, 0.0131
  two 7 nm wells, 6 nm barrier: 1.9538, 0.0462
Hole mass used: 0.4 electron masses
Spacing of two lowest hole levels: 7.1 meV
kT at 300 K: 25.9 meV
Unequal waves (intensity ratio R), change of enhancement: 3.0e-06
Axial field, 5 um mode, added at node if gain is isotropic: about 0.0018
```
